# The Shockley–Ramo theorem and the current pulse of a planar detector

## Induced current from a moving pair

A particle or photon absorbed in a reverse-biased semiconductor slab creates electron–hole pairs, from a single pair for a photon near the band gap to many for an ionising particle; we follow one pair. The bias field pulls the electron and the hole towards opposite contacts, which in the example below they reach after some nanoseconds. The external circuit, however, carries a current from the moment the carriers begin to move. Each carrier induces surface charge on the contacts, and this charge changes as the carrier moves. The circuit must supply or remove the difference.

The slab may also contain ionised donors, whose charge bends the internal field. To find the pulse, we need to know where this fixed charge enters: in the induction of current, in the motion of the carriers, or in both.

### Assumptions and sign of the current

Let conductors $i$, held at constant potentials $V_i$, bound a region $\Omega$. Its permittivity $\epsilon(\mathbf r)$ is linear, isotropic and independent of time. It contains a fixed free charge density $\rho_f(\mathbf r)$ and a point charge $q$ at $\mathbf r(t)$, moving with velocity $\mathbf v$. Any part of the boundary that is not a conductor carries no normal displacement flux, or lies at infinity where the surface terms vanish.

The motion is slow enough for the potential to obey electrostatics at each instant:

$$\nabla\cdot(\epsilon\nabla\phi)=-\rho. \tag{1}$$

The charge $Q_k$ is the surface charge of electrode $k$ facing $\Omega$. The current $I_k$ is positive when positive charge flows out of electrode $k$ into its external circuit. While no carrier is crossing the surface of the electrode, charge conservation therefore gives

$$I_k=-\frac{dQ_k}{dt}. \tag{2}$$

### Green reciprocity

Take two electrostatic states of the same conductors and the same permittivity. One has potential $\phi$, charge density $\rho$, and electrode potentials and charges $V_i,Q_i$. The other has the same quantities with primes. By the product rule,

$$\nabla\cdot(\phi\,\epsilon\nabla\phi'-\phi'\epsilon\nabla\phi)
=\phi\,\nabla\cdot(\epsilon\nabla\phi')-\phi'\,\nabla\cdot(\epsilon\nabla\phi)
=\phi'\rho-\phi\rho'. \tag{3}$$

The two terms $\epsilon\nabla\phi\cdot\nabla\phi'$ have cancelled, and (1) was used for each state.

Integrate (3) over $\Omega$. The normal $\mathbf n$ points out of $\Omega$, hence into the conductors. The surface charge of a conductor is the displacement leaving it, $\sigma=-\mathbf n\cdot\mathbf D=\epsilon\,\partial_n\phi$, because $\mathbf D=-\epsilon\nabla\phi$. Each conductor has a constant potential, which can be taken outside its surface integral. The divergence theorem then gives

$$\sum_i\left(V_iQ'_i-V'_iQ_i\right)=\int_\Omega(\phi'\rho-\phi\rho')\,d^3r. \tag{4}$$

This is Green's reciprocity relation. At an interface between dielectrics, $\phi$ and $\phi'$ are continuous. Without free interface charge the normal displacements are continuous too, so the surface terms from the two sides cancel. Free interface charge makes the displacement jump, and the resulting term is the one obtained by including that charge in $\rho$.

### The weighting potential

For the primed state choose the weighting potential $w_k$ of electrode $k$, defined by

$$\nabla\cdot(\epsilon\nabla w_k)=0,\qquad
w_k=1\ \text{on electrode }k,\qquad
w_k=0\ \text{on the others}. \tag{5}$$

It is dimensionless. The definition contains the geometry and the permittivity, but neither the operating voltages nor any free charge. Let $C_{ki}$ be the charge on electrode $i$ in this state, per unit potential on electrode $k$.

The unprimed state is the real one, with $\rho_f$ and the point charge. Its potential diverges at the charge, so we cut out a small ball of radius $s$ around $\mathbf r(t)$, where $\epsilon$ is taken to be smooth. This adds a surface to the left side of (4). Near the charge $\phi\simeq q/(4\pi\epsilon s)$, and $\mathbf n$ points into the ball, so $\partial_n\phi\simeq q/(4\pi\epsilon s^2)$. The two added terms behave as

$$\left|\oint\phi\,\epsilon\,\partial_nw_k\,dS\right|
\lesssim\frac{|q|}{4\pi\epsilon s}\,\epsilon\,|\nabla w_k|_{\max}\,4\pi s^2\to0,
\qquad
-\oint w_k\,\epsilon\,\partial_n\phi\,dS\to-q\,w_k(\mathbf r). \tag{6}$$

In (4) we now have $V'_k=1$, all other $V'_i=0$, $Q'_i=C_{ki}$ and $\rho'=0$. With (6) it reads

$$\sum_iC_{ki}V_i-Q_k-q\,w_k(\mathbf r)=\int_\Omega w_k\rho_f\,d^3r,$$

and therefore

$$Q_k=\sum_iC_{ki}V_i-q\,w_k(\mathbf r)-\int_\Omega w_k\rho_f\,d^3r. \tag{7}$$

The first term is the charge due to the applied voltages, the second is induced by the carrier, and the third by the fixed charge.

### The theorem and the role of space charge

When (7) is differentiated, the voltage term and the space-charge term drop out because both are constant. The chain rule gives $dw_k/dt=\mathbf v\cdot\nabla w_k$, and (2) becomes

$$I_k=q\,\mathbf v\cdot\nabla w_k(\mathbf r)=-q\,\mathbf v\cdot\mathbf E_{w,k},
\qquad \mathbf E_{w,k}=-\nabla w_k. \tag{8}$$

This is the Shockley–Ramo theorem. With the current counted into the electrode instead, the sign is reversed. The weighting field $\mathbf E_{w,k}$ has the dimension of an inverse length. It is not the field that drives the carrier.

Fixed space charge thus shifts $Q_k$ by a constant and leaves the weighting field unchanged. It does change the real field $-\nabla\phi$, and through it the velocity $\mathbf v$. That is its only entry into (8).

Integrating (8) along a path from $\mathbf r_1$ to $\mathbf r_2$ gives the charge delivered to the circuit,

$$\int I_k\,dt=q\,[\,w_k(\mathbf r_2)-w_k(\mathbf r_1)\,]. \tag{9}$$

It depends on the end points and not on the speed. By linearity, the contributions of several carriers add.

Arrival at an electrode needs a separate look, because (2) excludes it. Just before $q$ reaches electrode $k$, $w_k\to1$ and the induced charge is $-q$. On arrival the carrier brings $q$ and neutralises it. The surface charge jumps by $q$, but the carrier itself supplies the jump, so no extra spike flows in the circuit. At any other electrode $w_k\to0$, and $Q_k$ does not jump.

### When the surroundings respond

Two assumptions can fail in a real device. If the electrode potentials vary, differentiating (7) adds the capacitive current $-\sum_iC_{ki}\,dV_i/dt$. The readout circuit must therefore hold its electrode at a nearly constant potential for (8) to suffice.

The second failure occurs when the background is mobile, as in an undepleted part of the semiconductor. Let it have charge density $\rho_b$ and current density $\mathbf j_b$, with $\partial_t\rho_b=-\nabla\cdot\mathbf j_b$. Background charge may now enter electrode $k$ through its surface $S_k$, so (2) is replaced by

$$I_k=\int_{S_k}\mathbf j_b\cdot\mathbf n\,dS-\frac{dQ_k}{dt}
=\int_{S_k}\mathbf j_b\cdot\mathbf n\,dS+q\,\mathbf v\cdot\nabla w_k+\int_\Omega w_k\,\partial_t\rho_b\,d^3r. \tag{10}$$

Integrate the last term by parts. Since $w_k$ is 1 on $S_k$ and 0 on the other electrodes, and no current crosses the rest of the boundary,

$$\int_\Omega w_k\,\partial_t\rho_b\,d^3r
=-\int_{S_k}\mathbf j_b\cdot\mathbf n\,dS+\int_\Omega\mathbf j_b\cdot\nabla w_k\,d^3r .$$

The surface terms cancel in (10), leaving

$$I_k=q\,\mathbf v\cdot\nabla w_k+\int_\Omega\mathbf j_b\cdot\nabla w_k\,d^3r. \tag{11}$$

The same weighting potential still applies, but every moving charge must be counted. Equation (8), applied to the original carrier alone, misses the second term.

## A pair in a planar detector

Let two wide parallel plates lie at $x=0$ and $x=d$, with the pair far from their edges. The plate at $x=0$ is read out and held at potential 0. The other is held at $V>0$. For uniform permittivity, (5) reduces to $w''=0$ with $w(0)=1$ and $w(d)=0$, so

$$w(x)=1-\frac{x}{d},\qquad \frac{dw}{dx}=-\frac1d. \tag{12}$$

The real field points towards $-x$. Let $F(x)=d\phi/dx>0$ be its strength. Holes, with charge $e$, move to $x=0$ with velocity $-\mu_hF$. Electrons, with charge $-e$, move to $x=d$ with velocity $+\mu_eF$. Inserting both in (8) gives

$$I=\frac{e}{d}\left(\mu_hF(x_h)+\mu_eF(x_e)\right), \tag{13}$$

where each term is present while its carrier is in flight. Both terms are positive, because the charge and the velocity change sign together.

For a pair created at $x_0$, (9) gives the delivered charges

$$q_h=e\,[w(0)-w(x_0)]=e\frac{x_0}{d},\qquad
q_e=-e\,[w(d)-w(x_0)]=e\left(1-\frac{x_0}{d}\right). \tag{14}$$

Their sum is $e$, not $2e$. If the pair starts next to the readout plate, $x_0\to0$, the hole contributes nothing and the electron's flight delivers the whole charge. For $x_0\to d$ the roles are exchanged. If one carrier is trapped on its way, (9) still applies with the trapping point as end point, and the sum falls below $e$.

### Uniform field

Without space charge $F=V/d$. The speeds are constant, and each carrier gives a rectangular pulse:

$$I_e=\frac{e\mu_eF}{d},\quad t_e=\frac{d-x_0}{\mu_eF};\qquad
I_h=\frac{e\mu_hF}{d},\quad t_h=\frac{x_0}{\mu_hF}. \tag{15}$$

The products $I_et_e$ and $I_ht_h$ reproduce (14).

### Uniform donor charge

Now let the slab be fully depleted, with fixed charge density $eN$. Equation (1) gives $dF/dx=-a$ with $a=eN/\epsilon$, so $F(x)=F(0)-ax$. The voltage condition $\int_0^dF\,dx=V$ requires $F(0)d-ad^2/2=V$. Hence

$$F(x)=\frac Vd+a\left(\frac d2-x\right). \tag{16}$$

The field is weakest at $x=d$. It is positive throughout if $V>V_{\rm dep}=ad^2/2$, which is the condition for full depletion when the built-in potential is neglected.

For the electron, $dF/dt=(dF/dx)(dx/dt)=-a\mu_eF$, so the field it feels decays exponentially. For the hole, which moves the other way, $dF/dt=+a\mu_hF$. With (13),

$$I_e=\frac{e\mu_eF(x_0)}{d}\,e^{-\mu_eat},\qquad
I_h=\frac{e\mu_hF(x_0)}{d}\,e^{+\mu_hat}. \tag{17}$$

A flight ends when the field felt by the carrier has reached its value at the plate:

$$t_e=\frac{1}{\mu_ea}\ln\frac{F(x_0)}{F(d)},\qquad
t_h=\frac{1}{\mu_ha}\ln\frac{F(0)}{F(x_0)}. \tag{18}$$

The area under the electron pulse is

$$\int_0^{t_e}I_e\,dt=\frac{e}{ad}\,[F(x_0)-F(d)]=\frac{e}{ad}\,a(d-x_0)=e\left(1-\frac{x_0}{d}\right),$$

in agreement with (14), although the pulse is no longer rectangular.

Two limits show what (18) contains. For $a\to0$, write $F(x_0)/F(d)=1+a(d-x_0)/F(d)$. Since $\ln(1+u)\simeq u$, the electron time returns to (15), and the hole time does so in the same way. For $V\to V_{\rm dep}$ from above, $F(d)=(V-V_{\rm dep})/d\to0$ and $t_e$ grows logarithmically without bound: the electron creeps into a vanishing field. In that limit diffusion, which is absent from this model, can no longer be neglected.

## Worked example

The model detector has $d=300$ µm, $V=150$ V, relative permittivity 12, $\mu_e=0.10$ m²/(V s) and $\mu_h=0.05$ m²/(V s). The pair starts at $x_0=200$ µm. Atomic units would be unnatural on these scales, so lengths are in µm, times in ns and currents in pA.

**No space charge.** The field is $150/300=0.5$ V/µm, and the speeds are 50 and 25 µm/ns for electron and hole. The arrival times are

$$t_e=\frac{100}{50}=2\ \text{ns},\qquad t_h=\frac{200}{25}=8\ \text{ns}.$$

The electron current is $e\times50/300$ per ns, or 26.70 pA, and the hole current is half of this, 13.35 pA. The circuit carries 40.05 pA (0.25 $e$/ns) for 2 ns, then 13.35 pA until 8 ns. The slower hole delivers $200/300$ of the elementary charge and the electron $100/300$, because the hole crosses twice the distance.

**Fixed donors.** For $N=10^{18}$ m⁻³, $a=1.508\times10^{-3}$ V/µm². The depletion voltage is $a\times300^2/2=67.9$ V, below the applied 150 V. Equation (16) gives $F(0)=0.7262$, $F(x_0)=0.4246$ and $F(d)=0.2738$ V/µm. With $\mu_ea=0.1508$ ns⁻¹ and $\mu_ha=0.0754$ ns⁻¹, (18) yields

$$t_e=\frac{\ln(0.4246/0.2738)}{0.1508}=2.91\ \text{ns},\qquad
t_h=\frac{\ln(0.7262/0.4246)}{0.0754}=7.12\ \text{ns}.$$

The electron current falls from 22.68 to 14.62 pA during its flight, while the hole current rises from 11.34 to 19.39 pA. The total currents compare as follows.

| $t$ (ns) | no space charge (pA) | fixed donors (pA) |
|---|---|---|
| 0 | 40.05 | 34.01 |
| 1.0 | 40.05 | 31.73 |
| 2.5 | 13.35 | 29.24 |
| 5.0 | 13.35 | 16.53 |
| 7.5 | 13.35 | 0 |

The initial current is lower with donors, 0.212 $e$/ns, because $F(x_0)$ lies below the mean field of 0.5 V/µm. At 2.5 ns the order is reversed: the electron is still in flight with donors, but has already arrived without them. The hole starts more slowly with donors, yet arrives earlier, since it runs into the strong field near $x=0$. The delivered charges remain $e/3$ and $2e/3$. The donors have redistributed the current in time without changing its integral.

**Range of validity.** Light crosses the slab in $d\sqrt{12}/c=3.5$ ps, far less than the nanosecond flight times, which supports the use of electrostatics. The mutual attraction of the pair was left out of the velocities. It equals the uniform bias field at a separation $\sqrt{e/(4\pi\epsilon F)}=15.5$ nm, a very small part of the paths of 100 and 200 µm. At smaller separations the attraction dominates, so the model describes a pair that has already moved apart beyond this distance. The pulse shapes also assume constant mobilities and neglect diffusion, trapping and the image forces near the plates. Including such effects would change the trajectories to be inserted in (8), but not the weighting potential.
